**Crystal-field parameters under a change of axes: rotation, invariants and standard form**

The program tests the law \(B'_k=D^k(R)^\dagger B_k\) for crystal-field parameters \(B_{kq}\) of rank \(k=2,4,6\) in Wybourne normalization, where the columns of \(R\) are the new axes in old coordinates. It asserts that the Wigner matrices agree with matrix exponentials, and that rotated parameters agree with a direct projection of the rotated potential on the sphere. The invariants \(\langle V_k^2\rangle\) and \(\langle V_k^3\rangle\) are compared with sphere averages, and the second moment of the f-orbital levels with its formula. Sets A and B, one triclinic field in two systems of axes, reach the same standard form to about \(10^{-12}\) cm\(^{-1}\), and the rotation between them is recovered. Set C has the same rank-wise invariants as A but a different standard form, and its levels differ by up to 114.8 cm\(^{-1}\). Standardization is also asserted for triclinic, monoclinic and orthorhombic fields in 36 random orientations, leaving 24, 14 and 9 nonzero parameters. A last test confirms how an error in \(\operatorname{Im}B_{22}\) turns the standard frame and shifts \(B_{66}\). The standard form requires a rank-2 asymmetry \(\eta\) strictly between 0 and 1.

## Verification by program

```python
"""Crystal-field parameters under a change of axes: rotation, invariants, standard form.

V(r) = sum_{k=2,4,6} sum_q B_kq C_kq(r), C_kq = sqrt(4 pi/(2k+1)) Y_kq, V real.
Columns of R are the new axes in old coordinates (r_old = R r_new).
Result under test: B_new = D(R)^dagger B_old for every rank k; rank-wise averages
<V_k^2>, <V_k^3> are invariant but do not prove equivalence; the principal frame of
the rank-2 tensor plus a sign rule gives one standard set for each field, provided
the rank-2 asymmetry eta lies strictly between 0 and 1.
Energies are wavenumbers E/(hc) in cm^-1. Arrays run over q = -k..k.
"""
import itertools
from math import factorial, sqrt
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.special import lpmv
from sympy.physics.wigner import wigner_3j

RANKS = (2, 4, 6)
ZERO_TOL = 1e-6  # cm^-1, below this a parameter counts as zero


def angular_momentum(j):
    m = np.arange(-j, j + 1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[:-1] * (m[:-1] + 1)), -1)
    return (plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)


def harmonics(k, points):
    """C_kq at unit vectors, shape (2k+1, number of points)."""
    z = np.clip(points[:, 2], -1, 1)
    phi = np.arctan2(points[:, 1], points[:, 0])
    out = np.zeros((2 * k + 1, len(points)), complex)
    for q in range(k + 1):
        norm = sqrt(factorial(k - q) / factorial(k + q))
        out[k + q] = norm * lpmv(q, k, z) * np.exp(1j * q * phi)
        out[k - q] = (-1) ** q * out[k + q].conj()
    return out


def rot_z(a):
    return np.array([[np.cos(a), -np.sin(a), 0], [np.sin(a), np.cos(a), 0], [0, 0, 1]])


def rot_y(b):
    return np.array([[np.cos(b), 0, np.sin(b)], [0, 1, 0], [-np.sin(b), 0, np.cos(b)]])


def rotation(degrees):
    a, b, g = np.radians(degrees)
    return rot_z(a) @ rot_y(b) @ rot_z(g)


def euler_angles(R):
    sin_beta = np.hypot(R[0, 2], R[1, 2])
    beta = np.arctan2(sin_beta, R[2, 2])
    if sin_beta < 1e-12:
        return np.arctan2(-R[0, 1], R[1, 1]), beta, 0.0
    return np.arctan2(R[1, 2], R[0, 2]), beta, np.arctan2(R[2, 1], -R[2, 0])


def wigner_D(k, R):
    alpha, beta, gamma = euler_angles(R)
    c, s = np.cos(beta / 2), np.sin(beta / 2)
    f = factorial
    d = np.zeros((2 * k + 1, 2 * k + 1))
    for a in range(-k, k + 1):
        for b in range(-k, k + 1):
            root = sqrt(f(k + a) * f(k - a) * f(k + b) * f(k - b))
            for t in range(max(0, b - a), min(k + b, k - a) + 1):
                den = f(k + b - t) * f(t) * f(a - b + t) * f(k - a - t)
                d[a + k, b + k] += ((-1) ** (a - b + t) * root / den
                                    * c ** (2 * k + b - a - 2 * t) * s ** (a - b + 2 * t))
    m = np.arange(-k, k + 1)
    return np.exp(-1j * alpha * m)[:, None] * d * np.exp(-1j * gamma * m)[None, :]


def rotate(B, R):
    return {k: wigner_D(k, R).conj().T @ B[k] for k in B}


def full_set(nonnegative):
    """Add q < 0 from the reality condition."""
    out = {}
    for k, values in nonnegative.items():
        v = np.array(values, complex)
        negative = [(-1) ** q * v[q].conjugate() for q in range(k, 0, -1)]
        out[k] = np.concatenate([negative, v])
    return out


def rank2_tensor(b):
    b0, b1, b2 = b[2].real, b[3], b[4]
    r = sqrt(1.5)
    return np.array([[-b0 / 2 + r * b2.real, -r * b2.imag, -r * b1.real],
                     [-r * b2.imag, -b0 / 2 - r * b2.real, r * b1.imag],
                     [-r * b1.real, r * b1.imag, b0]])


def half_turn_images(B):
    """The set itself and its images under the three half-turns about the frame axes, with axis signs."""
    sign = {k: (-1.0) ** np.abs(np.arange(-k, k + 1)) for k in B}
    return [((1, 1, 1), B),
            ((-1, -1, 1), {k: sign[k] * B[k] for k in B}),
            ((-1, 1, -1), {k: B[k].conj() for k in B}),
            ((1, -1, -1), {k: sign[k] * B[k].conj() for k in B})]


def sign_key(B):
    parts = []
    for k in (4, 6):
        for value in B[k][k + 1:]:
            parts += [value.real, value.imag]
    return tuple(np.round(np.array(parts) / ZERO_TOL))


def standardize(B):
    """Return the standard set and its frame (columns are the standard axes)."""
    values, vectors = np.linalg.eigh(rank2_tensor(B[2]))
    frame = vectors[:, np.argsort(np.abs(values))]
    if np.linalg.det(frame) < 0:
        frame[:, 0] *= -1
    images = half_turn_images(rotate(B, frame))
    signs, best = max(images, key=lambda item: sign_key(item[1]))
    return best, frame @ np.diag(signs)


def distance(B1, B2):
    return max(np.max(np.abs(B1[k] - B2[k])) for k in B1)


def count_nonzero(B):
    return sum(int(abs(x) > ZERO_TOL) for k in B for v in B[k][k:] for x in (v.real, v.imag))


# Product quadrature for averages over the sphere, exact for all products used here
nodes, node_weights = np.polynomial.legendre.leggauss(16)
azimuths = 2 * np.pi * np.arange(32) / 32
zz, pp = [g.ravel() for g in np.meshgrid(nodes, azimuths, indexing="ij")]
rho = np.sqrt(1 - zz ** 2)
GRID = np.column_stack([rho * np.cos(pp), rho * np.sin(pp), zz])
WEIGHT = np.repeat(node_weights / 2, 32) / 32
C_GRID = {k: harmonics(k, GRID) for k in (2, 3, 4, 6)}


def potential(B, points):
    return sum((B[k] @ harmonics(k, points)).real for k in B)


def project_in_new_axes(B, R):
    """Parameters in new axes from the potential itself, without Wigner matrices."""
    v = potential(B, GRID @ R.T)
    return {k: (2 * k + 1) * (C_GRID[k].conj() @ (WEIGHT * v)) for k in B}


def orbital_matrix(B):
    c3 = C_GRID[3]
    return 7 * (c3.conj() * (WEIGHT * potential(B, GRID))) @ c3.T


def doublets(B, zeta):
    h = np.kron(orbital_matrix(B), np.eye(2)).astype(complex)
    for l_part, s_part in zip(angular_momentum(3), angular_momentum(0.5)):
        h += zeta * np.kron(l_part, s_part)
    e = np.linalg.eigvalsh(h)
    assert np.allclose(e[::2], e[1::2], atol=1e-7)  # Kramers pairs
    return e[::2] - e[0]


THREE_J = {}
for k in RANKS:
    THREE_J[k] = {(a, b): float(wigner_3j(k, k, k, a, b, -a - b))
                  for a in range(-k, k + 1) for b in range(-k, k + 1) if abs(a + b) <= k}


def strength(B, k):
    return sqrt(np.sum(np.abs(B[k]) ** 2) / (2 * k + 1))


def cubic(B, k):
    total = sum(w * B[k][a + k] * B[k][b + k] * B[k][k - a - b]
                for (a, b), w in THREE_J[k].items())
    assert abs(total.imag) < 1e-9 * strength(B, k) ** 3 * (2 * k + 1) ** 2
    return THREE_J[k][(0, 0)] * total.real


# Model input
zeta = 650.0
set_A = full_set({
    2: [300, 120 - 80j, -90 + 150j],
    4: [-700, 200 + 150j, 350 - 100j, -250 + 300j, 500 + 200j],
    6: [400, -100 + 50j, 150 + 200j, -80 - 120j, 300 - 250j, 90 + 60j, -200 + 100j]})
angles_AB = (40.0, 65.0, 110.0)
angles_C = (20.0, 50.0, 30.0)
R_AB, R_C = rotation(angles_AB), rotation(angles_C)
set_B = project_in_new_axes(set_A, R_AB)
set_C = dict(set_A)
set_C[4] = rotate({4: set_A[4]}, R_C)[4]

# Wigner matrices: against matrix exponentials, and the group product
for k in RANKS:
    jx, jy, jz = angular_momentum(k)
    a, b, g = np.radians(angles_AB)
    direct = expm(-1j * a * jz) @ expm(-1j * b * jy) @ expm(-1j * g * jz)
    assert np.allclose(wigner_D(k, R_AB), direct, atol=1e-11)
    assert np.allclose(wigner_D(k, R_AB @ R_C), wigner_D(k, R_AB) @ wigner_D(k, R_C), atol=1e-11)

# Parameter rotation against projection of the rotated potential
rotation_error = distance(rotate(set_A, R_AB), set_B)
assert rotation_error < 1e-8

# Invariants against sphere averages, and between the three sets
for k in RANKS:
    v_k = (set_A[k] @ C_GRID[k]).real
    assert np.isclose(strength(set_A, k) ** 2, WEIGHT @ v_k ** 2, rtol=1e-10)
    scale = strength(set_A, k) ** 3
    assert abs(cubic(set_A, k) - WEIGHT @ v_k ** 3) < 1e-9 * scale
    for other in (set_B, set_C):
        assert np.isclose(strength(other, k), strength(set_A, k), rtol=1e-10)
        assert abs(cubic(other, k) - cubic(set_A, k)) < 1e-9 * scale

# Second moment of the seven orbital levels
reduced_sq = {k: 49 * float(wigner_3j(3, k, 3, 0, 0, 0)) ** 2 for k in RANKS}
moment_levels = np.sum(np.linalg.eigvalsh(orbital_matrix(set_A)) ** 2)
moment_formula = sum(reduced_sq[k] * strength(set_A, k) ** 2 for k in RANKS)
assert np.isclose(moment_levels, moment_formula, rtol=1e-10)

# Number of local invariants = parameters minus dimension of the rotation orbit
tangents = {k: np.array([-1j * J @ set_A[k] for J in angular_momentum(k)]) for k in RANKS}
invariants = {}
for k in RANKS:
    real_rows = np.hstack([tangents[k].real, tangents[k].imag])
    invariants[k] = 2 * k + 1 - int(np.linalg.matrix_rank(real_rows))
all_rows = np.hstack([np.hstack([tangents[k].real, tangents[k].imag]) for k in RANKS])
invariants_all = sum(2 * k + 1 for k in RANKS) - int(np.linalg.matrix_rank(all_rows))
assert [invariants[k] for k in RANKS] == [2, 6, 10] and invariants_all == 24

# Rank-2 tensor and half-turn rules
Q_A = rank2_tensor(set_A[2])
quadratic_form = np.einsum("ni,ij,nj->n", GRID, Q_A, GRID)
assert np.allclose(quadratic_form, (set_A[2] @ C_GRID[2]).real, atol=1e-9)
for signs, image in half_turn_images(set_A):
    assert distance(image, project_in_new_axes(set_A, np.diag(signs))) < 1e-8
    assert distance(image, rotate(set_A, np.diag(signs))) < 1e-8

# Standard form of the three sets
std_A, frame_A = standardize(set_A)
std_B, frame_B = standardize(set_B)
std_C, frame_C = standardize(set_C)
principal = np.diag(frame_A.T @ Q_A @ frame_A)
eta = (principal[0] - principal[1]) / principal[2]
ratio = std_A[2][4].real / std_A[2][2].real
assert 0 < eta < 1 and np.isclose(ratio, eta / sqrt(6), rtol=1e-9)
assert abs(std_A[2][3]) < 1e-8 and abs(std_A[2][4].imag) < 1e-8
assert distance(std_A, std_B) < 1e-7
assert distance(std_A, std_C) > 10
assert np.allclose(frame_A @ frame_B.T, R_AB, atol=1e-9)
recovered = np.degrees(euler_angles(frame_A @ frame_B.T))

# Levels
levels_A, levels_B, levels_C = [doublets(s, zeta) for s in (set_A, set_B, set_C)]
assert np.allclose(levels_A, levels_B, atol=1e-7)
assert np.allclose(levels_A, doublets(std_A, zeta), atol=1e-7)
level_gap_C = np.max(np.abs(levels_A - levels_C))
assert level_gap_C > 1

# Many random axes, for triclinic, monoclinic and orthorhombic fields
monoclinic = {k: np.where(np.arange(-k, k + 1) % 2 == 0, set_A[k], 0) for k in RANKS}
orthorhombic = {k: monoclinic[k].real.astype(complex) for k in RANKS}
rng = np.random.default_rng(7)
counts, worst = [], 0.0
for field in (set_A, monoclinic, orthorhombic):
    reference = standardize(field)[0]
    counts.append(count_nonzero(reference))
    for _ in range(12):
        R = rotation(rng.uniform([0, 0, 0], [360, 180, 360]))
        worst = max(worst, distance(standardize(project_in_new_axes(field, R))[0], reference))
assert worst < 1e-7 and counts == [24, 14, 9]

# The six axis settings of the orthorhombic field
settings = []
for order in itertools.permutations(range(3)):
    R = np.eye(3)[:, order]
    R[:, 0] *= np.linalg.det(R)
    moved = project_in_new_axes(orthorhombic, R)
    settings.append(moved[2][4].real / moved[2][2].real)
assert sum(0 <= x <= 1 / sqrt(6) for x in settings) == 1

# Sensitivity of the frame to an error in Im B22
delta = 1.0
disturbed = {k: std_A[k].copy() for k in RANKS}
disturbed[2][4] += 1j * delta
disturbed[2][0] -= 1j * delta
std_disturbed, frame_disturbed = standardize(disturbed)
turn = np.arctan2(frame_disturbed[1, 0], frame_disturbed[0, 0])
turn_formula = -delta / (2 * std_A[2][4].real)
assert np.isclose(turn, turn_formula, rtol=1e-3)
shift_66 = abs(std_disturbed[6][12] - std_A[6][12])
shift_formula = abs(6 * turn_formula * std_A[6][12])
assert np.isclose(shift_66, shift_formula, rtol=1e-3)


def show(z):
    return f"{round(z.real, 1) + 0.0:7.1f}{round(z.imag, 1) + 0.0:+7.1f}i"


def row(values, digits=1):
    return " ".join(f"{round(float(v), digits) + 0.0:.{digits}f}" for v in values)


print("spin-orbit constant zeta:", zeta, "cm^-1")
print("Euler angles A to B:", row(angles_AB), "deg")
print("Euler angles turning rank 4 in C:", row(angles_C), "deg")
print("B_kq in cm^-1:  k q | A | B | standard A | standard C")
for k in RANKS:
    for q in range(k + 1):
        print(k, q, *[show(s[k][k + q]) for s in (set_A, set_B, std_A, std_C)])
print(f"largest |B_kq(A) - B_kq(B)|: {distance(set_A, set_B):.1f} cm^-1")
print(f"largest |D rotation - projection|: {rotation_error:.1e} cm^-1")
print(f"largest |standard A - standard B|: {distance(std_A, std_B):.1e} cm^-1")
print(f"largest |standard A - standard C|: {distance(std_A, std_C):.1f} cm^-1")
for name, s in (("A", set_A), ("B", set_B), ("C", set_C)):
    print(f"S_2 S_4 S_6 of {name}:", row([strength(s, k) for k in RANKS], 2), "cm^-1")
for name, s in (("A", set_A), ("B", set_B), ("C", set_C)):
    print(f"cube root of <V_k^3>, k=2,4,6, {name}:",
          row([np.cbrt(cubic(s, k)) for k in RANKS], 2), "cm^-1")
print("(3||C^k||3)^2, k=2,4,6:", row([reduced_sq[k] for k in RANKS], 4))
print(f"rms of the 7 orbital levels, from levels: {sqrt(moment_levels / 7):.2f} cm^-1")
print(f"rms of the 7 orbital levels, from S_k: {sqrt(moment_formula / 7):.2f} cm^-1")
print("local invariants k=2,4,6 and whole set:", *[invariants[k] for k in RANKS], invariants_all)
print("rank-2 tensor of A, xx yy zz:", row(np.diag(Q_A)), "cm^-1")
print("rank-2 tensor of A, xy xz yz:", row([Q_A[0, 1], Q_A[0, 2], Q_A[1, 2]]), "cm^-1")
print("principal values xx yy zz:", row(principal), "cm^-1")
print(f"asymmetry eta: {eta:.4f}; B22/B20: {ratio:.4f}; limit: {1 / sqrt(6):.4f}")
for name, axis in zip("xyz", frame_A.T):
    print(f"standard {name} axis in axes of A:", row(axis, 4))
print("recovered Euler angles A to B:", row(recovered, 4), "deg")
for name, e in (("A", levels_A), ("B", levels_B), ("C", levels_C)):
    print(f"doublets of {name}:", row(e), "cm^-1")
print(f"largest level difference A - C: {level_gap_C:.1f} cm^-1")
joule = levels_A[-1] * 100 * constants.h * constants.c
print(f"total splitting of A: {levels_A[-1]:.1f} cm^-1 = {joule:.4e} J")
print("nonzero parameters tri-, mono-, orthorhombic:", *counts)
print(f"worst standard-set deviation, 36 random axes: {worst:.1e} cm^-1")
print("orthorhombic B22/B20 in six settings:", row(settings, 4))
print(f"error {delta} cm^-1 in Im B22: turn {np.degrees(turn):.4f} deg,",
      f"formula {np.degrees(turn_formula):.4f} deg")
print(f"shift of B66: {shift_66:.3f} cm^-1, formula {shift_formula:.3f} cm^-1")
print("all tests passed")
```

Printed output:

```
spin-orbit constant zeta: 650.0 cm^-1
Euler angles A to B: 40.0 65.0 110.0 deg
Euler angles turning rank 4 in C: 20.0 50.0 30.0 deg
B_kq in cm^-1:  k q | A | B | standard A | standard C
2 0   300.0   +0.0i  -368.4   +0.0i  -408.1   +0.0i  -408.1   +0.0i
2 1   120.0  -80.0i   -97.6  +82.8i     0.0   +0.0i     0.0   +0.0i
2 2   -90.0 +150.0i   -91.7  -61.2i  -114.6   +0.0i  -114.6   +0.0i
4 0  -700.0   +0.0i   -77.3   +0.0i  -362.2   +0.0i   779.8   +0.0i
4 1   200.0 +150.0i   106.0 +620.7i   355.2 +678.0i     9.0 +312.8i
4 2   350.0 -100.0i    65.7 +566.6i    62.4 +277.9i   157.0 -347.7i
4 3  -250.0 +300.0i    86.1 +156.5i  -145.8  -68.8i  -203.4  +43.9i
4 4   500.0 +200.0i  -190.1 -299.4i  -311.4 +164.3i   512.8 -169.5i
6 0   400.0   +0.0i   376.5   +0.0i   366.1   +0.0i   366.1   +0.0i
6 1  -100.0  +50.0i   245.1 -102.4i  -160.5 +227.9i   160.5 -227.9i
6 2   150.0 +200.0i    13.6 +214.5i   -76.9 +184.9i   -76.9 +184.9i
6 3   -80.0 -120.0i  -302.5  +21.9i  -135.5 +138.3i   135.5 -138.3i
6 4   300.0 -250.0i   170.0  +54.2i    64.1 -184.9i    64.1 -184.9i
6 5    90.0  +60.0i  -138.2 +157.1i   287.6 +131.0i  -287.6 -131.0i
6 6  -200.0 +100.0i   146.1 +115.7i   -98.6 -140.6i   -98.6 -140.6i
largest |B_kq(A) - B_kq(B)|: 851.8 cm^-1
largest |D rotation - projection|: 2.1e-12 cm^-1
largest |standard A - standard B|: 3.0e-12 cm^-1
largest |standard A - standard C|: 1142.0 cm^-1
S_2 S_4 S_6 of A: 196.37 442.84 244.95 cm^-1
S_2 S_4 S_6 of B: 196.37 442.84 244.95 cm^-1
S_2 S_4 S_6 of C: 196.37 442.84 244.95 cm^-1
cube root of <V_k^3>, k=2,4,6, A: -126.96 219.79 59.06 cm^-1
cube root of <V_k^3>, k=2,4,6, B: -126.96 219.79 59.06 cm^-1
cube root of <V_k^3>, k=2,4,6, C: -126.96 219.79 59.06 cm^-1
(3||C^k||3)^2, k=2,4,6: 1.8667 1.2727 1.6317
rms of the 7 orbital levels, from levels: 244.80 cm^-1
rms of the 7 orbital levels, from S_k: 244.80 cm^-1
local invariants k=2,4,6 and whole set: 2 6 10 24
rank-2 tensor of A, xx yy zz: -260.2 -39.8 300.0 cm^-1
rank-2 tensor of A, xy xz yz: -183.7 -147.0 -98.0 cm^-1
principal values xx yy zz: 63.7 344.4 -408.1 cm^-1
asymmetry eta: 0.6878; B22/B20: 0.2808; limit: 0.4082
standard x axis in axes of A: -0.5071 0.8609 0.0416
standard y axis in axes of A: -0.1878 -0.1574 0.9695
standard z axis in axes of A: 0.8412 0.4838 0.2415
recovered Euler angles A to B: 40.0000 65.0000 110.0000 deg
doublets of A: 0.0 260.1 392.9 2264.0 2442.4 2593.3 2772.4 cm^-1
doublets of B: 0.0 260.1 392.9 2264.0 2442.4 2593.3 2772.4 cm^-1
doublets of C: 0.0 145.3 399.3 2224.1 2443.5 2501.5 2756.1 cm^-1
largest level difference A - C: 114.8 cm^-1
total splitting of A: 2772.4 cm^-1 = 5.5073e-20 J
nonzero parameters tri-, mono-, orthorhombic: 24 14 9
worst standard-set deviation, 36 random axes: 5.6e-12 cm^-1
orthorhombic B22/B20 in six settings: -0.3000 5.7504 0.3000 0.5330 -5.7504 -0.5330
error 1.0 cm^-1 in Im B22: turn 0.2500 deg, formula 0.2500 deg
shift of B66: 4.496 cm^-1, formula 4.496 cm^-1
all tests passed
```
